# The Best Isotropic Mass for a Ballistic Transistor at Fixed Overdrive: a program that tests the result

```python
"""
Result under test: at zero temperature and fixed gate overdrive V, the saturated
current of a ballistic two-dimensional transistor is largest for the isotropic
mass m at which the half-filled quantum capacitance g*m/(2*pi) equals C/2.

Atomic units inside the program:
  g = valley degeneracy (spin 2 is separate), C = insulator capacitance per area,
  eta = source Fermi energy above the barrier top, n = electrons per area,
  J = current per width, kT = thermal energy, alpha = nonparabolicity in
  E*(1 + alpha*E) = k^2/(2*m), trans = transmission through the channel.
Voltages and electron energies are positive magnitudes.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
BOHR_NM = BOHR_M * 1e9
CURRENT = sc.physical_constants["atomic unit of current"][0] / BOHR_M * 1e-3
VELOCITY = sc.physical_constants["atomic unit of velocity"][0] * 100
DENSITY = 1 / (BOHR_M * 100)**2
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def forward_flow(m, g, eta, kT=0.0, alpha=0.0):
    """Density and current of forward states, from integrals over energy."""
    top = max(eta, 0.0) + 40 * kT
    root_top = np.sqrt(top)
    s = 0.5 * root_top * (NODES + 1)
    energy = s**2
    weight = WEIGHTS * root_top * s
    fill = expit((eta - energy) / kT) if kT > 0 else np.ones_like(s)
    density = g * m / (2 * np.pi) * np.sum(weight * (1 + 2*alpha*energy) * fill)
    momentum = np.sqrt(2 * m * energy * (1 + alpha * energy))
    current = g / np.pi**2 * np.sum(weight * momentum * fill)
    return density, current


def lattice_flow(m, g, eta, kT=0.0, alpha=0.0):
    """The same quantities by an explicit sum over momentum states."""
    top = eta + 25 * kT
    k_max = 1.001 * np.sqrt(2 * m * top * (1 + alpha * top))
    points = 1200
    dk = k_max / points
    axis = (np.arange(points) + 0.5) * dk
    kx, ky = axis[:, None], axis[None, :]

    def band(px):
        parabolic = (px**2 + ky**2) / (2 * m)
        return 2 * parabolic / (1 + np.sqrt(1 + 4 * alpha * parabolic))

    energy = band(kx)
    step = 1e-3 * k_max
    speed = (band(kx + step) - band(kx - step)) / (2 * step)
    fill = expit((eta - energy) / kT) if kT > 0 else (energy < eta)
    weight = 2 * g * 2 * dk**2 / (2 * np.pi)**2
    return weight * np.sum(fill), weight * np.sum(speed * fill)


def device(m, g, C, V, kT=0.0, alpha=0.0, V_D=np.inf, trans=1.0):
    """Solve the charge balance; return current, Fermi energy and density."""
    def charge(eta):
        source = forward_flow(m, g, eta, kT, alpha)[0]
        drain = forward_flow(m, g, eta - V_D, kT, alpha)[0]
        return (2 - trans) * source + trans * drain

    eta = brentq(lambda e: C * (V - e) - charge(e), V - 0.05, V,
                 xtol=1e-15, rtol=1e-13)
    source = forward_flow(m, g, eta, kT, alpha)[1]
    drain = forward_flow(m, g, eta - V_D, kT, alpha)[1]
    return trans * (source - drain), eta, charge(eta)


def best_mass(current_of_mass, tolerance=1e-7):
    answer = minimize_scalar(lambda q: -np.log(current_of_mass(np.exp(q))),
                             bounds=(np.log(0.003), np.log(1.5)),
                             method="bounded", options={"xatol": tolerance})
    assert answer.success
    return np.exp(answer.x)


# Chosen inputs: rough regime of a thin-body InGaAs device with HfO2.
kappa, t_nm, g, V_volt, VD_volt = 20.0, 4.0, 1, 0.3, 0.5
gate_nm, body_nm, body_kappa = 15.0, 5.0, 14.0
rough_mass, alpha_ev, mobility_cm2 = 0.045, 1.2, 2000.0
off_nA_um, temperature, lead_share = 100.0, 300.0, 0.10
gate_barrier_ev, gate_tunnel_mass = 2.0, 0.2
V, V_D = V_volt / HARTREE, VD_volt / HARTREE
thickness, length, width = (a / BOHR_NM for a in (t_nm, gate_nm, body_nm))
C = kappa / (4 * np.pi * thickness)
kT = sc.k * temperature / sc.e / HARTREE
alpha = alpha_ev * HARTREE

# State sums against reduced energy integrals and zero-temperature formulas.
for temp, bend in ((0.0, 0.0), (kT, 0.0), (0.0, alpha)):
    direct = lattice_flow(0.07, 2, 0.2 / HARTREE, temp, bend)
    reduced = forward_flow(0.07, 2, 0.2 / HARTREE, temp, bend)
    assert np.allclose(direct, reduced, rtol=2e-3, atol=0)
    if temp == 0 and bend == 0:
        e = 0.2 / HARTREE
        closed = (2 * 0.07 * e / (2 * np.pi),
                  2 * np.sqrt(0.07) * (2 * e)**1.5 / (3 * np.pi**2))
        assert np.allclose(direct, closed, rtol=2e-3, atol=0)

# Numerical maximum against the capacitance condition, in different devices.
for valleys, cap, drive in ((1, C, V), (2, C, 2*V), (4, C/2, V/2), (1, 2*C, V)):
    found = best_mass(lambda m: device(m, valleys, cap, drive)[0])
    J, eta, n = device(found, valleys, cap, drive)
    d = 1e-3 * eta
    half_cap = (forward_flow(found, valleys, eta + d)[0]
                - forward_flow(found, valleys, eta - d)[0]) / (2 * d)
    assert abs(half_cap / (cap / 2) - 1) < 2e-4
    assert abs(eta / (2 * drive / 3) - 1) < 2e-4
    peak = 8*np.sqrt(valleys*cap)*drive**1.5 / (9*np.pi*np.sqrt(3*np.pi))
    assert abs(J / peak - 1) < 1e-7

m_best = kappa / (4 * g * thickness)
m_numeric = best_mass(lambda m: device(m, g, C, V)[0])
assert abs(m_numeric / m_best - 1) < 2e-4
J_best, eta_best, n_best = device(m_best, g, C, V)

# Slope and penalty over a wide range of masses.
for x in (0.05, 0.3, 0.8, 1.5, 4.0, 15.0):
    d = 1e-3
    slope = np.log(device(m_best*x*np.exp(d), g, C, V)[0]
                   / device(m_best*x*np.exp(-d), g, C, V)[0]) / (2 * d)
    assert abs(slope - (1 - x) / (2 + x)) < 1e-5
    ratio = device(m_best * x, g, C, V)[0] / J_best
    assert abs(ratio - np.sqrt(x) * (3 / (2 + x))**1.5) < 1e-8

# Saturated gate capacitance and onset of saturation.
d = V * 1e-3
gate_cap = (device(m_best, g, C, V+d)[2] - device(m_best, g, C, V-d)[2])/(2*d)
assert abs(gate_cap / (C / 3) - 1) < 1e-7
J_low_drain = device(m_best, g, C, V, V_D=0.1 / HARTREE)[0]
J_onset = device(m_best, g, C, V, V_D=eta_best * (1 - 1e-6))[0]
assert J_low_drain < 0.99 * J_best and abs(J_onset / J_best - 1) < 1e-5

# Separate calculation in SI units.
C_si = kappa * sc.epsilon_0 / (t_nm * 1e-9)
m_si = np.pi * sc.hbar**2 * C_si / (g * sc.e**2)
v_fermi_si = np.sqrt(2 * sc.e * (2 * V_volt / 3) / m_si)
J_si = C_si * V_volt / 3 * 4 * v_fermi_si / (3 * np.pi)
assert abs(m_si / sc.m_e / m_numeric - 1) < 2e-4
assert abs(J_si * 1e-3 / (J_best * CURRENT) - 1) < 1e-6

# Temperature: fixed overdrive, then fixed off-current and supply swing.
def warm(m, drive=V):
    return device(m, g, C, drive, kT=kT, V_D=V_D)

J_warm = warm(m_best)[0]
m_warm = best_mass(lambda m: warm(m)[0])
J_off = off_nA_um * 1e-6 / CURRENT

def off_state(m):
    eta = brentq(lambda e: forward_flow(m, g, e, kT)[1] - J_off,
                 -0.03, 0.01, xtol=1e-15)
    return eta + forward_flow(m, g, eta, kT)[0] / C, eta

off_gate, off_eta = off_state(m_best)
swing = V - off_gate
m_fixed_off = best_mass(lambda m: warm(m, off_state(m)[0] + swing)[0])

# Nonparabolic subband: energy counted from its edge, edge mass varied at fixed
# bulk alpha. The reduction of alpha by confinement is ignored.
J_bent = device(m_best, g, C, V, alpha=alpha)[0]
m_bent = best_mass(lambda m: device(m, g, C, V, alpha=alpha)[0])

# Backscattering: mean free path from conductivity / ballistic conductance.
# One transmission, set at the Fermi level, is applied to every state. In a
# field-free channel slow and oblique electrons return more often, which raises
# the returned density and lowers the current further.
# The mass search holds the transmission at its value for the ideal optimum mass.
# If it varies with mass, the optimum rises above the ideal one at fixed mobility
# and falls below it at fixed scattering time.
tau = m_best * sc.m_e * mobility_cm2 * 1e-4 / sc.e
tau /= sc.physical_constants["atomic unit of time"][0]
d = eta_best * 1e-3
ballistic_conductance = (forward_flow(m_best, g, eta_best+d)[1]
                         - forward_flow(m_best, g, eta_best-d)[1]) / (2*d)
free_path = 2 * n_best * tau / m_best / ballistic_conductance
v_fermi = np.sqrt(2 * eta_best / m_best)
assert abs(free_path / (np.pi * v_fermi * tau / 2) - 1) < 1e-5
trans = free_path / (free_path + length)
J_scatter = device(m_best, g, C, V, trans=trans)[0]
m_scatter = best_mass(lambda m: device(m, g, C, V, trans=trans)[0])
assert abs(m_scatter * (2 - trans) / m_best - 1) < 2e-4

# Source and drain add a share of the gate capacitance at the barrier top.
# The assumed share suits a gate about twice as long as the chosen one, for which
# the coupling is several times larger.
def lead_current(m):
    lead_cap = lead_share * C
    eta = brentq(lambda e: C*(V-e) - lead_cap*e - forward_flow(m, g, e)[0],
                 0, V, xtol=1e-15)
    return forward_flow(m, g, eta)[1]

J_leads = lead_current(m_best)
m_leads = best_mass(lead_current)
assert abs(m_leads / (m_best * (1 + lead_share)) - 1) < 2e-4

# Hartree level in a hard-wall body, energy zero at the insulator interface.
grid_points = 160
h = width / (grid_points + 1)

def well_levels(m, n):
    potential = np.zeros(grid_points)
    old = np.inf
    for _ in range(80):
        levels, states = eigh_tridiagonal(
            1/(m*h*h) + potential, -np.ones(grid_points-1)/(2*m*h*h),
            select="i", select_range=(0, 1))
        if n == 0 or abs(levels[0] - old) < 1e-11:
            return levels
        old = levels[0]
        probability = np.r_[0, states[:, 0]**2 / h, 0]
        remaining = 1 - cumulative_trapezoid(probability, dx=h, initial=0)
        full = 4*np.pi*n/body_kappa * cumulative_trapezoid(
            remaining, dx=h, initial=0)
        potential = full[1:-1]
    raise AssertionError("well solution did not converge")

depth_factor = 1/3 + 5/(8*np.pi**2)
small_n = 1e-7
well_slope = (well_levels(m_best, small_n)[0]
              - well_levels(m_best, 0)[0]) / small_n
assert abs(well_slope / (4*np.pi*width*depth_factor/body_kappa) - 1) < 2e-3

def well_current(m):
    empty = well_levels(m, 0)[0]
    def balance(n):
        shift = well_levels(m, n)[0] - empty if n > 0 else 0.0
        return n/C + shift + 2*np.pi*n/(g*m) - V
    n = brentq(balance, 0, C*V, xtol=1e-14, rtol=1e-10)
    return forward_flow(m, g, 2*np.pi*n/(g*m))[1]

J_well = well_current(m_best)
m_well = best_mass(well_current, tolerance=1e-3)
C_series = 1 / (1/C + 4*np.pi*width*depth_factor/body_kappa)
m_series = np.pi * C_series / g
assert abs(m_well / m_series - 1) < 0.15  # rigid profile omits polarization
levels = well_levels(m_best, 0)
subband_gap = levels[1] - levels[0]
assert subband_gap > eta_best

# Off-state source-drain tunnelling through a rectangular barrier (WKB).
barrier = -off_eta
tunnel_ratio = quad(lambda u: np.exp(u/kT - 2*length*np.sqrt(2*m_best*u))/kT,
                    0, barrier, epsabs=1e-12, limit=200)[0]
# Gate leakage: attempt rate times WKB transmission of a rectangular barrier.
gate_trans = np.exp(-2*thickness*np.sqrt(
    2*gate_tunnel_mass*gate_barrier_ev/HARTREE))
attempt = np.pi / (2 * m_best * width**2)
gate_leak = n_best * attempt * gate_trans * length

def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

print("INPUTS (rough InGaAs/HfO2 regime)")
print(f"kappa {kappa:g}; insulator {t_nm:g} nm; valleys {g}")
print(f"overdrive {V_volt:g} V; drain {VD_volt:g} V")
print(f"gate {gate_nm:g} nm; body {body_nm:g} nm; body kappa {body_kappa:g}")
print("OPTIMUM AT ZERO TEMPERATURE")
show("insulator capacitance", C_si * 100, "uF/cm2")
show("half-filled quantum capacitance", g*m_best/(2*np.pi)/C*C_si*100, "uF/cm2")
show("optimum mass, formula", m_best, "m_e")
show("optimum mass, numerical search", m_numeric, "m_e")
show("Fermi energy above barrier", eta_best * HARTREE, "eV")
show("electron density", n_best * DENSITY / 1e12, "1e12/cm2")
show("mean forward velocity", J_best / n_best * VELOCITY / 1e7, "1e7 cm/s")
show("maximum current", J_best * CURRENT, "mA/um")
show("current at drain 0.1 V", J_low_drain * CURRENT, "mA/um")
print("MASS SCAN: m/m*, mass (m_e), Fermi energy (eV), J (mA/um), J/Jmax")
for x in (0.25, 0.5, 1.0, 2.0, 4.0):
    J, eta, n = device(x * m_best, g, C, V)
    print(f"{x:4.2f} {x*m_best:.4f} {eta*HARTREE:.4f} "
          f"{J*CURRENT:.4f} {J/J_best:.4f}")
show("bulk InGaAs band-edge mass, rough", rough_mass, "m_e")
show("J/Jmax if the in-plane mass had that value", device(rough_mass, g, C, V)[0] / J_best)
print("NEGLECTED EFFECTS, ONE AT A TIME (J at the ideal optimum mass)")
show("temperature", temperature, "K")
show("warm current", J_warm * CURRENT, "mA/um")
show("warm optimum mass, fixed overdrive", m_warm, "m_e")
show("off-current held", off_nA_um, "nA/um")
show("gate swing for that off-current, full gate control", swing * HARTREE, "V")
show("warm optimum mass, fixed off-current", m_fixed_off, "m_e")
show("nonparabolicity, rough", alpha_ev, "1/eV")
show("nonparabolic current", J_bent * CURRENT, "mA/um")
show("nonparabolic optimum edge mass", m_bent, "m_e")
show("effective well depth / body width", depth_factor)
show("current with well drop", J_well * CURRENT, "mA/um")
show("optimum mass with well drop", m_well, "m_e")
show("optimum mass, rigid series rule", m_series, "m_e")
show("mobility, rough", mobility_cm2, "cm2/Vs")
show("mean free path", free_path * BOHR_NM, "nm")
show("transmission over gate length", trans)
show("current with backscattering, equal transmission for all states", J_scatter * CURRENT, "mA/um")
show("optimum mass with backscattering, fixed transmission", m_scatter, "m_e")
show("source+drain / gate capacitance, assumed for a longer gate", lead_share)
show("current with lead capacitance", J_leads * CURRENT, "mA/um")
show("optimum mass with lead capacitance", m_leads, "m_e")
show("off-state tunnelling / thermal current, flat barrier", tunnel_ratio)
show("gate barrier, rough", gate_barrier_ev, "eV")
show("gate tunnelling mass, rough", gate_tunnel_mass, "m_e")
show("gate leakage", gate_leak * CURRENT * 1e6, "nA/um")
show("second subband spacing, parabolic overestimate", subband_gap * HARTREE, "eV")
show("insulator field from channel charge",
     (V-eta_best)*HARTREE/t_nm*10, "MV/cm")
print("no test failed")
```

Printed output:

```
INPUTS (rough InGaAs/HfO2 regime)
kappa 20; insulator 4 nm; valleys 1
overdrive 0.3 V; drain 0.5 V
gate 15 nm; body 5 nm; body kappa 14
OPTIMUM AT ZERO TEMPERATURE
insulator capacitance: 4.427 uF/cm2
half-filled quantum capacitance: 2.214 uF/cm2
optimum mass, formula: 0.06615 m_e
optimum mass, numerical search: 0.06615 m_e
Fermi energy above barrier: 0.2 eV
electron density: 2.763 1e12/cm2
mean forward velocity: 4.377 1e7 cm/s
maximum current: 1.938 mA/um
current at drain 0.1 V: 1.141 mA/um
MASS SCAN: m/m*, mass (m_e), Fermi energy (eV), J (mA/um), J/Jmax
0.25 0.0165 0.2667 1.4917 0.7698
0.50 0.0331 0.2400 1.8011 0.9295
1.00 0.0661 0.2000 1.9377 1.0000
2.00 0.1323 0.1500 1.7799 0.9186
4.00 0.2646 0.1000 1.3702 0.7071
bulk InGaAs band-edge mass, rough: 0.045 m_e
J/Jmax if the in-plane mass had that value: 0.9767
NEGLECTED EFFECTS, ONE AT A TIME (J at the ideal optimum mass)
temperature: 300 K
warm current: 1.978 mA/um
warm optimum mass, fixed overdrive: 0.06911 m_e
off-current held: 100 nA/um
gate swing for that off-current, full gate control: 0.4832 V
warm optimum mass, fixed off-current: 0.05643 m_e
nonparabolicity, rough: 1.2 1/eV
nonparabolic current: 1.852 mA/um
nonparabolic optimum edge mass: 0.05536 m_e
effective well depth / body width: 0.3967
current with well drop: 1.415 mA/um
optimum mass with well drop: 0.03905 m_e
optimum mass, rigid series rule: 0.03872 m_e
mobility, rough: 2000 cm2/Vs
mean free path: 121.8 nm
transmission over gate length: 0.8904
current with backscattering, equal transmission for all states: 1.635 mA/um
optimum mass with backscattering, fixed transmission: 0.05961 m_e
source+drain / gate capacitance, assumed for a longer gate: 0.1
current with lead capacitance: 1.759 mA/um
optimum mass with lead capacitance: 0.07276 m_e
off-state tunnelling / thermal current, flat barrier: 0.05991
gate barrier, rough: 2 eV
gate tunnelling mass, rough: 0.2 m_e
gate leakage: 4.036e-05 nA/um
second subband spacing, parabolic overestimate: 0.6821 eV
insulator field from channel charge: 0.25 MV/cm
no test failed
```
